**Collision sampling for 100 keV Si in amorphous GaAs**

With atom density $N$, flight length $L=N^{-1/3}$ and an impact point uniform on a disc of area $A=N^{-2/3}$, each flight sweeps one atomic volume and meets one partner on average. The program asserts this mean, and the mean energy loss at 1 keV, for explicit atoms placed as a random gas and with a hard core. It asserts that energy transfers and deflection angles from the scattering table agree with Newtonian two-body trajectories, and that nuclear stopping agrees with the ZBL fit within 8%. It also asserts that the Monte Carlo mean depth agrees with a separately solved mean-depth equation; the output gives 94.7 ± 0.5 nm and 94.8 nm. Fixed and exponentially distributed flights give the same mean depth and straggle within the asserted tolerances. Doubling $L$ at fixed $A$ raises the mean depth to 152 nm, while sampling the impact parameter uniformly lowers it to 7.4 nm. Reducing $A$ fourfold at fixed $AL$ hardly matters at 100 keV but raises the 1 keV mean depth by about 10%. The model omits crystal channelling and treats the target as an infinite medium.

## Program and output

```python
"""Collision sampling in an amorphous target (binary-collision simulation).

Result under test: flights of length L = N^(-1/3), each ended by one collision
whose impact point is uniform on a disc of area N^(-2/3), reproduce the MEAN
number of partners (one per atomic volume 1/N) and the mean collision rate for
all impact parameters inside the disc. They do not reproduce fluctuations of the
number of partners, nor collisions outside the disc.

Symbols: N atom density, L flight length, p impact parameter, E ion energy,
T energy given to the partner, theta centre-of-mass angle, psi laboratory angle,
a screening length, eps reduced energy, b = p/a. Units: nm and eV.
Example: Si ions in amorphous GaAs, ZBL potential, Lindhard-Scharff drag.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.ndimage import map_coordinates
from scipy.spatial import cKDTree

# ---------------------------------------------------------------- inputs
Z1, M1 = 14, 28.086                       # silicon ion
Z2 = np.array([31, 33])                   # gallium, arsenic
M2 = np.array([69.723, 74.922])
DENSITY = 5.32                            # g/cm3, rounded, assumed for amorphous
E0, E_CUT, E_LOW = 1.0e5, 50.0, 1.0e3     # eV
DOSE = 1.0e13                             # ions per cm2
N_IONS = 10000

N_CM3 = 2 * DENSITY * sc.N_A / M2.sum()
N = N_CM3 * 1e-21                         # atoms per nm3
L0 = N ** (-1 / 3)
P0 = L0 / np.sqrt(np.pi)
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # e^2/(4 pi eps0), eV nm
A_SC = 0.8854 * BOHR / (Z1 ** 0.23 + Z2 ** 0.23)
EPS_PER_EV = A_SC * M2 / (Z1 * Z2 * COUL * (M1 + M2))
GAMMA = 4 * M1 * M2 / (M1 + M2) ** 2

# electronic drag dE/ds = -K_DRAG sqrt(E)
V_BOHR = sc.alpha * sc.c
V_PER_SQRT_EV = np.sqrt(2 * sc.e / (M1 * sc.atomic_mass))
K_ATOM = (8 * np.pi * COUL * BOHR * Z1 ** (7 / 6) * Z2
          / (Z1 ** (2 / 3) + Z2 ** (2 / 3)) ** 1.5 * V_PER_SQRT_EV / V_BOHR)
K_DRAG = N * K_ATOM.mean()

# ---------------------------------------------------------------- scattering
C_PHI = np.array([0.1818, 0.5099, 0.2802, 0.02817])
D_PHI = np.array([3.2, 0.9423, 0.4028, 0.2016])


def screening(x):
    return sum(c * np.exp(-d * x) for c, d in zip(C_PHI, D_PHI))


def build_table(log_eps, root_b, n_nodes=96):
    """ln(b tan(theta/2)) from the classical scattering integral."""
    eps = np.exp(log_eps)[:, None]
    b = (root_b ** 2)[None, :]
    lo = np.full((len(log_eps), len(root_b)), 1e-4)
    hi = b + 60.0 + 0 * lo
    for _ in range(60):
        mid = 0.5 * (lo + hi)
        outside = 1 - screening(mid) / (mid * eps) - (b / mid) ** 2 > 0
        hi = np.where(outside, mid, hi)
        lo = np.where(outside, lo, mid)
    r0 = 0.5 * (lo + hi)
    total = np.zeros_like(r0)
    for phi in (np.arange(n_nodes) + 0.5) * np.pi / (2 * n_nodes):
        u = np.cos(phi)
        radial = 1 - screening(r0 / u) * u / (r0 * eps) - (b * u / r0) ** 2
        total += np.sqrt((1 - u * u) / radial)
    half = np.pi / 2 - b / r0 * total * np.pi / (2 * n_nodes)
    return np.log(b * np.tan(np.maximum(half, 1e-12)))


LOG_EPS = np.linspace(np.log(4e-4), np.log(3.0), 100)
ROOT_B = np.linspace(0.02, 7.6, 200)
TABLE = build_table(LOG_EPS, ROOT_B)


def collide(energy, p, kind):
    """Energy transfer, cos(psi), and p tan(theta/2) for partner species kind."""
    a = A_SC[kind]
    energy, b = np.broadcast_arrays(energy, np.maximum(p / a, 1e-9))
    row = (np.log(EPS_PER_EV[kind] * energy) - LOG_EPS[0]) / (LOG_EPS[1] - LOG_EPS[0])
    col = (np.sqrt(b) - ROOT_B[0]) / (ROOT_B[1] - ROOT_B[0])
    place = np.stack([np.ravel(row), np.ravel(col)])      # also serves single numbers
    log_q = map_coordinates(TABLE, place, order=1, mode="nearest")
    q = np.exp(log_q.reshape(b.shape))
    t2 = (q / b) ** 2
    s2 = t2 / (1 + t2)
    cos_cm = 1 - 2 * s2
    ratio = M1 / M2[kind]
    cos_lab = (cos_cm + ratio) / np.sqrt(1 + 2 * ratio * cos_cm + ratio ** 2)
    return GAMMA[kind] * energy * s2, cos_lab, a * q


def newton_collision(eps, b):
    """T/E and cos(psi) from two-body motion in the laboratory, Ga partner."""
    m1, m2 = M1, M2[0]
    e_lab = eps * (m1 + m2) / m2
    v = np.sqrt(2 * e_lab / m1)

    def rhs(_, s):
        d = s[0:2] - s[2:4]
        r = np.hypot(*d)
        slope = -sum(c * dd * np.exp(-dd * r) for c, dd in zip(C_PHI, D_PHI))
        force = (screening(r) / r ** 2 - slope / r) * d / r
        return np.concatenate([s[4:8], force / m1, -force / m2])

    sol = solve_ivp(rhs, (0, 150 / v), [-60, b, 0, 0, v, 0, 0, 0],
                    method="DOP853", rtol=1e-9, atol=1e-10)
    w = sol.y[4:8, -1]
    return 0.5 * m2 * (w[2] ** 2 + w[3] ** 2) / e_lab, w[0] / np.hypot(w[0], w[1])


worst_T = worst_cos = 0.0
for eps_t, b_t in [(0.013, 3.0), (0.1, 1.0), (1.3, 0.4)]:
    frac, cosine = newton_collision(eps_t, b_t)
    e_t = eps_t / EPS_PER_EV[0]
    T_t, c_t, _ = collide(e_t, b_t * A_SC[0], 0)
    worst_T = max(worst_T, abs(T_t / e_t / frac - 1))
    worst_cos = max(worst_cos, abs(c_t - cosine))
assert worst_T < 0.01 and worst_cos < 0.01      # table interpolation error

# ---------------------------------------------------------------- averages over the disc
node, weight = np.polynomial.legendre.leggauss(160)
Y, WY = 0.5 * (node + 1), 0.5 * weight           # p = p_max Y^2 resolves close hits


def transfer_moments(energy, area=1.0):
    p = P0 * np.sqrt(area) * Y ** 2
    T = [collide(energy, p, k)[0] for k in (0, 1)]
    w = 4 * Y ** 3 * WY
    return (0.5 * sum((w * t).sum() for t in T),
            0.5 * sum((w * t * t).sum() for t in T))


# full nuclear stopping against the published ZBL fit (a fit: some per cent off)
fit_dev = 0.0
for eps_t in (0.01, 0.1, 1.0):
    e_t = eps_t / EPS_PER_EV[0]
    p = 4 * P0 * Y ** 2
    s2_mean = (4 * Y ** 3 * WY * collide(e_t, p, 0)[0]).sum() / (GAMMA[0] * e_t)
    ours = eps_t * (4 * P0 / A_SC[0]) ** 2 * s2_mean
    fit = np.log(1 + 1.1383 * eps_t) / (
        2 * (eps_t + 0.01321 * eps_t ** 0.21226 + 0.19593 * eps_t ** 0.5))
    fit_dev = max(fit_dev, abs(ours / fit - 1))
assert fit_dev < 0.08

# ---------------------------------------------------------------- explicit atoms
BOX, CORE = 12, 0.8                              # in units of N^(-1/3)
N_ATOMS = BOX ** 3
rng = np.random.default_rng(11)
gas_atoms = rng.random((N_ATOMS, 3)) * BOX
hard_atoms = np.empty((N_ATOMS, 3))
placed = attempts = 0
while placed < N_ATOMS:
    attempts += 1
    assert attempts < 200000
    trial = rng.random(3) * BOX
    gap = hard_atoms[:placed] - trial
    gap -= BOX * np.round(gap / BOX)
    if placed == 0 or (gap * gap).sum(1).min() > CORE ** 2:
        hard_atoms[placed] = trial
        placed += 1


def probe(atoms, n_tracks=60000):
    """Partners and energy losses in randomly placed and oriented cylinders."""
    middle = rng.random((n_tracks, 3)) * BOX
    axis = rng.normal(size=(n_tracks, 3))
    axis /= np.linalg.norm(axis, axis=1)[:, None]
    reach = np.sqrt(0.25 + 1 / np.pi) + 1e-9
    _, idx = cKDTree(atoms, boxsize=BOX).query(middle, k=16, distance_upper_bound=reach)
    found = idx < N_ATOMS
    assert not found[:, -1].any()                # no neighbour list is cut short
    safe = np.where(found, idx, 0)
    d = atoms[safe] - middle[:, None, :]
    d -= BOX * np.round(d / BOX)
    along = (d * axis[:, None, :]).sum(2)
    rho2 = np.maximum((d * d).sum(2) - along ** 2, 0)
    inside = found & (np.abs(along) < 0.5) & (rho2 < 1 / np.pi)
    loss = np.where(inside, collide(E_LOW, L0 * np.sqrt(rho2), safe % 2)[0], 0).sum(1)
    return inside.sum(1), loss, np.pi * rho2[inside].mean()


T1_low, T2_low = transfer_moments(E_LOW)
T1_top, T2_top = transfer_moments(E0)
count_gas, loss_gas, area_gas = probe(gas_atoms)
count_hard, loss_hard, area_hard = probe(hard_atoms)
for count, loss, area_mean in [(count_gas, loss_gas, area_gas),
                               (count_hard, loss_hard, area_hard)]:
    root_n = np.sqrt(len(count))
    assert abs(count.mean() - 1) < 4 * count.std() / root_n
    assert abs(area_mean - 0.5) < 0.01           # uniform p would give 1/3
    assert abs(loss.mean() - T1_low) < 4 * loss.std() / root_n + 0.005 * T1_low
assert abs(count_gas.var() - 1) < 0.15           # one finite random sample of atoms
assert abs(loss_gas.var() / T2_low - 1) < 0.10
assert count_hard.var() < 0.8 * count_gas.var()

# ---------------------------------------------------------------- drag along a flight


def after_drag(energy, length, factor=1.0):
    return np.maximum(np.sqrt(energy) - 0.5 * factor * K_DRAG * length, 1e-3) ** 2


for e_t in (E_LOW, E0):
    travelled = quad(lambda e: 1 / (K_DRAG * np.sqrt(e)), after_drag(e_t, L0), e_t)[0]
    assert abs(travelled / L0 - 1) < 1e-6

# ---------------------------------------------------------------- mean-depth equation


def mean_depth(area=1.0, length=None, drag=1.0, uniform_p=False, turning=False,
               cut=E_CUT, n=400):
    """Mean depth at E0 and E_LOW; area and length in units of the standard rule."""
    flight = L0 * (1 / area if length is None else length)
    grid = np.geomspace(cut, E0, n)
    p = P0 * np.sqrt(area) * Y ** 2
    w = 2 * Y * WY if uniform_p else 4 * Y ** 3 * WY
    e1 = after_drag(grid, flight, drag)[:, None]
    matrix, source = np.eye(n), np.full(n, flight)
    rows = np.repeat(np.arange(n)[:, None], len(p), axis=1)
    for kind in (0, 1):
        T, c, shift = collide(e1, p[None, :], kind)
        e2 = e1 - T
        i = np.clip(np.searchsorted(grid, e2) - 1, 0, n - 2)
        f = (e2 - grid[i]) / (grid[i + 1] - grid[i])
        g = 0.5 * w * c * (e2 > cut)
        np.add.at(matrix, (rows, i), -g * (1 - f))
        np.add.at(matrix, (rows, i + 1), -g * f)
        if turning:
            source = source - 0.5 * (w * shift * (1 - c)).sum(1)
    x = np.linalg.solve(matrix, source)
    return x[-1], np.interp(E_LOW, grid, x)


depth = {m: mean_depth(area=m) for m in (0.25, 1, 4, 16)}
rp, rp_low = depth[1]
rp_double = mean_depth(length=2.0)[0]
rp_uniform = mean_depth(uniform_p=True)[0]
rp_turn, rp_turn_low = mean_depth(turning=True)
rp_less, rp_more = mean_depth(drag=0.8)[0], mean_depth(drag=1.2)[0]
rp_cut = mean_depth(cut=2 * E_CUT)[0]
assert abs(depth[4][0] / depth[16][0] - 1) < 0.005
assert abs(rp / depth[16][0] - 1) < 0.02
assert abs(depth[0.25][0] - depth[16][0]) > abs(rp - depth[16][0])
assert rp_double > 1.2 * rp and rp_uniform < 0.8 * rp

# ---------------------------------------------------------------- Monte Carlo


def simulate(gas, seed):
    """Final depths, fraction that ever crossed depth 0, collisions per ion."""
    r = np.random.default_rng(seed)
    energy, z, mu = np.full(N_IONS, E0), np.zeros(N_IONS), np.ones(N_IONS)
    crossed = np.zeros(N_IONS, bool)
    final, n_crossed, n_coll = [], 0, 0
    while len(energy):
        m = len(energy)
        n_coll += m
        step = r.exponential(L0, m) if gas else np.full(m, L0)
        z = z + mu * step
        crossed = crossed | (z < 0)
        energy = after_drag(energy, step)
        T, c, _ = collide(energy, P0 * np.sqrt(r.random(m)), r.integers(0, 2, m))
        energy = energy - T
        side = np.sqrt(np.maximum(1 - mu ** 2, 0) * np.maximum(1 - c ** 2, 0))
        mu = np.clip(mu * c + side * np.cos(2 * np.pi * r.random(m)), -1, 1)
        live = energy > E_CUT
        final.append(z[~live])
        n_crossed += crossed[~live].sum()
        energy, z, mu, crossed = energy[live], z[live], mu[live], crossed[live]
    return np.concatenate(final), n_crossed / N_IONS, n_coll / N_IONS


z_fix, lost, collisions = simulate(False, 3)
z_gas, _, _ = simulate(True, 4)
se_fix, se_gas = z_fix.std() / np.sqrt(N_IONS), z_gas.std() / np.sqrt(N_IONS)
assert abs(z_fix.mean() - rp) < 4 * se_fix + 0.005 * rp     # grid error allowance
assert abs(z_fix.mean() - z_gas.mean()) < 4 * np.hypot(se_fix, se_gas)
assert abs(z_fix.std() / z_gas.std() - 1) < 0.05
skew = ((z_fix - z_fix.mean()) ** 3).mean() / z_fix.std() ** 3
edges = np.arange(0, 241, 20)
conc = np.histogram(z_fix, edges)[0] / N_IONS * DOSE / (20 * 1e-7)
gauss_peak = DOSE / (np.sqrt(2 * np.pi) * z_fix.std() * 1e-7)


def kept(energy):
    return transfer_moments(energy)[0] / (16 * transfer_moments(energy, 16)[0])


# ---------------------------------------------------------------- output
print(f"Ion energy {E0/1e3:.0f} keV, cutoff {E_CUT:.0f} eV, dose {DOSE:.1e} cm^-2")
print(f"Assumed density {DENSITY} g/cm3; atom density N = {N_CM3:.3e} cm^-3")
print(f"Atomic volume 1/N = {1/N:.5f} nm3")
print(f"Flight L = {L0:.4f} nm; disc area = {L0**2:.5f} nm2; p_max = {P0:.4f} nm")
print(f"Screening length Ga, As = {A_SC[0]:.5f}, {A_SC[1]:.5f} nm")
print(f"Reduced energy at start Ga, As = {E0*EPS_PER_EV[0]:.3f}, {E0*EPS_PER_EV[1]:.3f}")
print(f"Max transfer fraction Ga, As = {GAMMA[0]:.4f}, {GAMMA[1]:.4f}")
print(f"Newton check: worst T error {100*worst_T:.3f} %, cos(psi) error {worst_cos:.1e}")
print(f"Worst deviation from ZBL stopping fit = {100*fit_dev:.2f} %")
print(f"Hard-core diameter = {CORE} L; atoms in box = {N_ATOMS}")
for name, n_p, loss, am in [("random gas", count_gas, loss_gas, area_gas),
                            ("hard core", count_hard, loss_hard, area_hard)]:
    print(f"{name}: partners mean {n_p.mean():.4f}, variance {n_p.var():.3f}")
    print(f"  P(0), P(1), P(2+) = {(n_p==0).mean():.3f}, {(n_p==1).mean():.3f},"
          f" {(n_p>1).mean():.3f}")
    print(f"  mean p^2/p_max^2 = {am:.4f}")
    print(f"  1 keV loss per L: mean {loss.mean():.2f} eV, std {loss.std():.2f} eV")
print(f"Rule, 1 keV: mean T {T1_low:.2f} eV, std {np.sqrt(T2_low-T1_low**2):.2f} eV")
print(f"Gas formula, 1 keV: std {np.sqrt(T2_low):.2f} eV")
print(f"<T>^2/<T^2> at 1 keV = {T1_low**2/T2_low:.4f}; at 100 keV = {T1_top**2/T2_top:.5f}")
print(f"100 keV nuclear stopping inside disc = {T1_top/L0:.1f} eV/nm")
print(f"100 keV electronic stopping = {K_DRAG*np.sqrt(E0):.1f} eV/nm")
print(f"Electronic loss in first flight = {E0-after_drag(E0, L0):.2f} eV")
for e in (E0, E_LOW, 100.0):
    print(f"Nuclear stopping kept by disc at {e:.0f} eV = {100*kept(e):.2f} %")
print(f"Monte Carlo ions = {N_IONS}; collisions per ion = {collisions:.1f}")
print(f"Fixed flights: mean depth {z_fix.mean():.2f} +- {se_fix:.2f} nm")
print(f"  straggle {z_fix.std():.2f} nm, skewness {skew:.3f}")
print(f"Exponential flights: mean depth {z_gas.mean():.2f} +- {se_gas:.2f} nm")
print(f"  straggle {z_gas.std():.2f} nm")
print(f"Mean-depth equation: {rp:.2f} nm at 100 keV, {rp_low:.3f} nm at 1 keV")
for m in (0.25, 4, 16):
    print(f"Area x {m}, flight / {m}: {depth[m][0]:.2f} nm; at 1 keV {depth[m][1]:.3f} nm")
print(f"Flight doubled, area kept: {rp_double:.2f} nm")
print(f"Impact parameter sampled uniformly: {rp_uniform:.2f} nm")
print(f"With turning-point shift: {rp_turn:.2f} nm; at 1 keV {rp_turn_low:.3f} nm")
print(f"Electronic stopping -20 %, +20 %: {rp_less:.2f}, {rp_more:.2f} nm")
print(f"Cutoff doubled to {2*E_CUT:.0f} eV: {rp_cut:.2f} nm")
print(f"Ions that ever crossed the surface plane = {100*lost:.2f} %")
print("Concentration in 20 nm bins from the surface, 1e17 cm^-3:")
print("  " + " ".join(f"{c/1e17:.2f}" for c in conc))
print(f"Highest bin {conc.max():.2e} cm^-3; Gaussian peak {gauss_peak:.2e} cm^-3")
print(f"Highest bin / N = {conc.max()/N_CM3:.1e}")
print("ALL CHECKS PASSED")
```

It prints:

```
Ion energy 100 keV, cutoff 50 eV, dose 1.0e+13 cm^-2
Assumed density 5.32 g/cm3; atom density N = 4.430e+22 cm^-3
Atomic volume 1/N = 0.02257 nm3
Flight L = 0.2826 nm; disc area = 0.07987 nm2; p_max = 0.1595 nm
Screening length Ga, As = 0.01160, 0.01151 nm
Reduced energy at start Ga, As = 1.324, 1.259
Max transfer fraction Ga, As = 0.8188, 0.7933
Newton check: worst T error 0.023 %, cos(psi) error 1.7e-04
Worst deviation from ZBL stopping fit = 0.80 %
Hard-core diameter = 0.8 L; atoms in box = 1728
random gas: partners mean 1.0041, variance 0.992
  P(0), P(1), P(2+) = 0.362, 0.374, 0.263
  mean p^2/p_max^2 = 0.5007
  1 keV loss per L: mean 58.99 eV, std 145.90 eV
hard core: partners mean 1.0030, variance 0.439
  P(0), P(1), P(2+) = 0.205, 0.601, 0.195
  mean p^2/p_max^2 = 0.4992
  1 keV loss per L: mean 58.95 eV, std 134.41 eV
Rule, 1 keV: mean T 59.14 eV, std 133.71 eV
Gas formula, 1 keV: std 146.21 eV
<T>^2/<T^2> at 1 keV = 0.1636; at 100 keV = 0.00437
100 keV nuclear stopping inside disc = 341.5 eV/nm
100 keV electronic stopping = 352.9 eV/nm
Electronic loss in first flight = 99.72 eV
Nuclear stopping kept by disc at 100000 eV = 100.00 %
Nuclear stopping kept by disc at 1000 eV = 99.85 %
Nuclear stopping kept by disc at 100 eV = 97.17 %
Monte Carlo ions = 10000; collisions per ion = 595.5
Fixed flights: mean depth 94.74 +- 0.49 nm
  straggle 48.54 nm, skewness -0.086
Exponential flights: mean depth 94.53 +- 0.49 nm
  straggle 48.65 nm
Mean-depth equation: 94.82 nm at 100 keV, 2.483 nm at 1 keV
Area x 0.25, flight / 0.25: 94.90 nm; at 1 keV 2.739 nm
Area x 4, flight / 4: 94.83 nm; at 1 keV 2.478 nm
Area x 16, flight / 16: 94.83 nm; at 1 keV 2.478 nm
Flight doubled, area kept: 151.97 nm
Impact parameter sampled uniformly: 7.42 nm
With turning-point shift: 94.82 nm; at 1 keV 2.448 nm
Electronic stopping -20 %, +20 %: 100.14, 90.16 nm
Cutoff doubled to 100 eV: 94.82 nm
Ions that ever crossed the surface plane = 3.28 %
Concentration in 20 nm bins from the surface, 1e17 cm^-3:
  2.07 3.65 5.37 6.49 7.59 7.74 6.64 4.57 2.88 1.25 0.34 0.09
Highest bin 7.74e+17 cm^-3; Gaussian peak 8.22e+17 cm^-3
Highest bin / N = 1.7e-05
ALL CHECKS PASSED
```
